# Drift velocity in a miniband with elastic and inelastic scattering

An electron moves along the axis of a superlattice of period $d$, in a single miniband of width $\Delta$:

$$\varepsilon(k)=\frac{\Delta}{2}\,(1-\cos kd),\qquad -\frac{\pi}{d}<k\le\frac{\pi}{d}.$$

A constant, uniform force $F>0$ acts along the axis. For an electron this force is opposite to the electric field; velocities are counted positive along $F$, and "field" below means the magnitude $F/e$. Between collisions $\hbar\,dk/dt=F$. With $\theta=kd$ this reads $d\theta/dt=\omega$, where $\omega=Fd/\hbar$ is the Bloch angular frequency.

Two kinds of collision occur, both at constant rates. An inelastic collision, at rate $\gamma_{in}$, replaces the electron's state by one drawn from a thermal distribution $f_0(\theta)$, which is even in $\theta$. An elastic collision reverses the wave number, $k\to-k$, which leaves $\varepsilon(k)$ unchanged. Its rate is written $\gamma_{el}/2$; part (a) shows why. Transverse motion takes no part until part (g).

## (a) The kinetic equation

**Write the equation for the distribution $f(\theta,t)$, normalized by $\int_{-\pi}^{\pi}f\,d\theta=1$. Show that collisions conserve particle number, and find what $\gamma_{el}$ measures.**

**Solution.** Inelastic collisions remove electrons from $\theta$ at the rate $\gamma_{in}f(\theta)$. They return them at $\gamma_{in}f_0(\theta)\int f\,d\theta'=\gamma_{in}f_0(\theta)$. Elastic collisions remove $(\gamma_{el}/2)f(\theta)$ and bring in $(\gamma_{el}/2)f(-\theta)$. Adding the drift of $\theta$ at speed $\omega$ gives

$$\frac{\partial f}{\partial t}+\omega\frac{\partial f}{\partial\theta}=-\gamma_{in}(f-f_0)-\frac{\gamma_{el}}{2}\,[f(\theta)-f(-\theta)].$$

Integrate the right side over $\theta$. The first term vanishes because $f$ and $f_0$ have the same norm. The second vanishes because $f(\theta)$ and $f(-\theta)$ have equal integrals. Particle number is conserved.

Now split $f$ into even and odd parts, $f=f_++f_-$. Then $f(\theta)-f(-\theta)=2f_-(\theta)$, so the elastic term equals $-\gamma_{el}f_-$. It leaves the even part alone and damps the odd part at the rate $\gamma_{el}$. Thus $\gamma_{el}$ is an elastic velocity-relaxation rate, twice the rate of reversals: one reversal changes the velocity from $v$ to $-v$, a change of $2v$.

## (b) Equations for two averages

**Derive closed equations for $C=\langle\cos\theta\rangle$ and $S=\langle\sin\theta\rangle$, and relate $S$ to the drift velocity.**

**Solution.** The band velocity is

$$\frac{1}{\hbar}\frac{d\varepsilon}{dk}=v_m\sin\theta,\qquad v_m=\frac{\Delta d}{2\hbar},$$

so the drift velocity is $v=v_mS$.

Multiply the kinetic equation by $\cos\theta$ or $\sin\theta$ and integrate over the zone. Periodicity removes the boundary terms in the integrations by parts:

$$\int\cos\theta\,\frac{\partial f}{\partial\theta}\,d\theta=\int\sin\theta\,f\,d\theta=S,\qquad
\int\sin\theta\,\frac{\partial f}{\partial\theta}\,d\theta=-\int\cos\theta\,f\,d\theta=-C.$$

The elastic term contributes nothing to the cosine average, since an even function multiplies an odd one. It contributes $-\gamma_{el}S$ to the sine average. Let $C_0$ be the average of $\cos\theta$ in $f_0$; the average of $\sin\theta$ in $f_0$ is zero. With $\Gamma=\gamma_{in}+\gamma_{el}$,

$$\frac{dC}{dt}=-\omega S-\gamma_{in}(C-C_0),\qquad \frac{dS}{dt}=\omega C-\Gamma S.$$

The pair is closed because the band velocity contains a single harmonic and the rates do not depend on $\theta$. The mean energy is $(\Delta/2)(1-C)$, so the first equation is an energy equation and the second a velocity equation. They relax at different rates.

## (c) The steady state and the approach to it

**Find the steady drift velocity. Show that every initial distribution approaches the same steady state, and say when the approach is oscillatory.**

**Solution.** Setting $dS/dt=0$ gives $C=\Gamma S/\omega$. Insert this in $dC/dt=0$:

$$\omega S+\gamma_{in}\frac{\Gamma S}{\omega}=\gamma_{in}C_0.$$

Multiplication by $\omega$ gives $S(\omega^2+\gamma_{in}\Gamma)=\omega\gamma_{in}C_0$, hence

$$v=v_mC_0\,\frac{\omega\gamma_{in}}{\omega^2+\gamma_{in}(\gamma_{in}+\gamma_{el})}.$$

This is the Ktitorov drift velocity.

For stability, consider the difference between a solution and the steady state. It has zero norm and obeys the kinetic equation without the source $\gamma_{in}f_0$. Let $c_n$ and $s_n$ be its integrals with $\cos n\theta$ and $\sin n\theta$, $n\ge1$. The steps of part (b) give

$$\dot c_n=-n\omega s_n-\gamma_{in}c_n,\qquad \dot s_n=n\omega c_n-\Gamma s_n.$$

Multiply the first by $c_n$, the second by $s_n$, and add. The field terms cancel:

$$\frac12\frac{d}{dt}(c_n^2+s_n^2)=-\gamma_{in}c_n^2-\Gamma s_n^2.$$

The right side lies between $-\Gamma(c_n^2+s_n^2)$ and $-\gamma_{in}(c_n^2+s_n^2)$. Each harmonic amplitude therefore decays at a rate between $\gamma_{in}$ and $\Gamma$, and the steady state is unique.

For $n=1$, a solution proportional to $e^{\lambda t}$ requires $(\lambda+\gamma_{in})(\lambda+\Gamma)+\omega^2=0$, so

$$\lambda=-\frac{\gamma_{in}+\Gamma}{2}\pm\sqrt{\frac{\gamma_{el}^2}{4}-\omega^2}.$$

The velocity approaches its steady value with damped Bloch oscillations if $\omega>\gamma_{el}/2$, and without oscillation otherwise.

## (d) The peak

**Find the maximum of $v$ as a function of field. Show that elastic scattering lowers it by the factor $\sqrt{\gamma_{in}/(\gamma_{in}+\gamma_{el})}$ when $\Delta$, $d$ and $C_0$ are held fixed.**

**Solution.** Divide numerator and denominator by $\omega$:

$$v=\frac{v_mC_0\gamma_{in}}{\omega+\gamma_{in}\Gamma/\omega}.$$

The denominator can be written as

$$\omega+\frac{\gamma_{in}\Gamma}{\omega}=\left(\sqrt{\omega}-\sqrt{\frac{\gamma_{in}\Gamma}{\omega}}\right)^2+2\sqrt{\gamma_{in}\Gamma}.$$

It is smallest when the square vanishes, at $\omega_p=\sqrt{\gamma_{in}\Gamma}$. Therefore

$$v_p=\frac{v_mC_0\gamma_{in}}{2\sqrt{\gamma_{in}\Gamma}}=\frac{v_mC_0}{2}\sqrt{\frac{\gamma_{in}}{\gamma_{in}+\gamma_{el}}}.$$

For $\gamma_{el}=0$ the peak is $v_mC_0/2$, whatever the value of $\gamma_{in}$. The ratio of the two peaks is the stated factor. It compares two maxima, which lie at different fields: the peak moves from $\omega=\gamma_{in}$ up to $\omega=\sqrt{\gamma_{in}\Gamma}$. At one common field the ratio is instead

$$\frac{v(\gamma_{el})}{v(0)}=\frac{\omega^2+\gamma_{in}^2}{\omega^2+\gamma_{in}\Gamma},$$

which rises from $\gamma_{in}/\Gamma$ at low field to 1 at high field.

If the reversal rate $r=\gamma_{el}/2$ is used as the parameter, the factor reads $\sqrt{\gamma_{in}/(\gamma_{in}+2r)}$. For $\gamma_{el}\gg\gamma_{in}$ the peak lies near the geometric mean $\sqrt{\gamma_{in}\gamma_{el}}$, and its height falls as $\sqrt{\gamma_{in}/\gamma_{el}}$. There $\omega_p<\gamma_{el}/2$, so by part (c) a falling velocity–field curve does not require an oscillating transient.

## (e) Why the peak is lowered

**Use the energy balance to explain the factor, and examine the limits of low and high field.**

**Solution.** Multiply the steady equation $\omega S=\gamma_{in}(C_0-C)$ by $\Delta/2$. Since $Fv=(\hbar\omega/d)(\Delta d/2\hbar)S=\omega\Delta S/2$,

$$Fv=\gamma_{in}\,\frac{\Delta}{2}\,(C_0-C).$$

The left side is the power supplied by the field. The right side is the inelastic rate times the mean energy above its thermal value. Elastic reversals remove no energy.

At the peak, $C=\Gamma S/\omega=C_0\gamma_{in}\Gamma/(\omega_p^2+\gamma_{in}\Gamma)=C_0/2$, independent of $\gamma_{el}$. The energy stored at the peak, and so the power $Fv=\gamma_{in}\Delta C_0/4$, is the same with and without reversals. Reversals do raise the field needed to reach this state, by the factor $\sqrt{\Gamma/\gamma_{in}}$. At equal power the velocity must then be lower by the same factor.

The cause is thus the difference between the two relaxation rates. If energy and velocity both relaxed at $\Gamma$, the peak would keep its height $v_mC_0/2$ and would merely move to $\omega=\Gamma$.

For $\omega\ll\omega_p$ the velocity is $v\approx v_mC_0\,\omega/\Gamma$. With $\omega=Fd/\hbar$ the mobility is

$$\mu=\frac{ev}{F}=\frac{e\Delta d^2C_0}{2\hbar^2\,\Gamma},$$

which contains the sum of the rates. For $\omega\gg\omega_p$ the velocity is $v\approx v_mC_0\gamma_{in}/\omega$, without $\gamma_{el}$. In that limit $C\to0$, the stored energy saturates at $\Delta C_0/2$, and the power that can be removed is fixed by $\gamma_{in}$ alone.

## (f) A superlattice at room temperature

**Evaluate $C_0$ for a nondegenerate gas. Then find the mobility and the peak for 4.0 nm wells and 2.5 nm barriers of height 250 meV, with masses 0.067 and 0.092 $m_e$, at 300 K, for $\gamma_{in}=6$ ps$^{-1}$ and $\gamma_{el}=12$ ps$^{-1}$.**

**Solution.** If the transverse energy adds to $\varepsilon(k)$, its Boltzmann factor cancels on normalization. What remains is $f_0\propto e^{-\varepsilon/kT}\propto e^{x\cos\theta}$ with $x=\Delta/2kT$ ($kT$ being the thermal energy). The integral representation of the modified Bessel functions, $I_n(x)=\frac1\pi\int_0^\pi e^{x\cos\theta}\cos n\theta\,d\theta$, gives

$$C_0=\frac{I_1(x)}{I_0(x)}.$$

For $x\ll1$ this is $x/2$, so the peak velocity at fixed rates then falls as $1/T$. For $x\gg1$ it tends to 1.

The width follows from the layers. Let $a$ and $b$ be the well and barrier thicknesses, $q$ the wave number in the well and $\kappa$ the decay constant in the barrier. The envelope $\psi$ and $\psi'/m$ are continuous. The matrices that carry this pair across the well and the barrier are

$$\begin{pmatrix}\cos qa&\frac{m_w}{q}\sin qa\\-\frac{q}{m_w}\sin qa&\cos qa\end{pmatrix},\qquad
\begin{pmatrix}\cosh\kappa b&\frac{m_b}{\kappa}\sinh\kappa b\\ \frac{\kappa}{m_b}\sinh\kappa b&\cosh\kappa b\end{pmatrix}.$$

Their product has determinant 1 and, by Bloch's theorem, eigenvalues $e^{\pm ikd}$. Its trace is therefore $2\cos kd$:

$$\cos kd=\cos qa\cosh\kappa b+\frac12\left(\frac{\kappa m_w}{qm_b}-\frac{qm_b}{\kappa m_w}\right)\sin qa\sinh\kappa b.$$

The lowest band runs from 74.27 meV ($\cos kd=1$) to 128.88 meV ($\cos kd=-1$), so $\Delta=54.61$ meV. With $kT=25.85$ meV, $x=1.056$ and $C_0=0.466$. The period is 6.5 nm and $v_m=269.7$ nm/ps.

The total rate is $\Gamma=18$ ps$^{-1}$ and the mobility is 689 cm$^2$/Vs. The peak lies at

$$\omega_p=\sqrt{6\times18}\ \text{ps}^{-1}=10.39\ \text{ps}^{-1},\qquad \hbar\omega_p=6.84\ \text{meV}.$$

Division by $ed$ gives a peak field of 6.84 mV/6.5 nm, or 10.5 kV/cm. The peak velocity is

$$v_p=\tfrac12(269.7)(0.466)\sqrt{6/18}\ \text{nm/ps}=36.3\ \text{nm/ps}=3.63\times10^6\ \text{cm/s}.$$

Without elastic scattering the peak would be 62.8 nm/ps at 6.1 kV/cm. The ratio is 0.577, which is $\sqrt{1/3}$.

| Field (kV/cm) | $v$ (nm/ps) | $v$ for $\gamma_{el}=0$ (nm/ps) |
|---|---|---|
| 2.63 | 17.1 | 45.8 |
| 5.26 | 29.0 | 62.2 |
| 10.52 | 36.3 | 54.4 |
| 21.05 | 29.0 | 33.5 |
| 42.09 | 17.1 | 17.8 |

The two curves merge at high field, as part (e) requires. In the last row $\hbar\omega=27$ meV, which is half of $\Delta$ and slightly above $kT$. Collisions that take no notice of the field are a doubtful assumption there, so that row shows the behaviour of the model rather than a prediction for a real superlattice. A simulation of 20,000 electrons at the peak field, with reversals at 6 ps$^{-1}$ and thermal resets at 6 ps$^{-1}$, gave $S=0.1346\pm0.0003$; the formula gives 0.1345.

## (g) Elastic scattering in three dimensions

**Impurities and rough interfaces can also turn axial motion into transverse motion. Suppose that each elastic event, at rate $\gamma_{el}$, selects any state of the same total energy with equal probability. How does the lowering factor change?**

**Solution.** Let $\bar C$ be the mean of $\cos\theta$ just after an elastic event, averaged over the electrons. The mean of $\sin\theta$ after an event is zero, because each energy shell contains $\theta$ and $-\theta$ equally. The velocity equation is unchanged, but the cosine equation gains a term:

$$0=-\omega S-\gamma_{in}(C-C_0)-\gamma_{el}(C-\bar C),\qquad 0=\omega C-\Gamma S.$$

Insert $C=\Gamma S/\omega$ in the first equation and collect terms: $S(\omega+\Gamma^2/\omega)=\gamma_{in}C_0+\gamma_{el}\bar C$, or

$$S=\frac{\omega\,(\gamma_{in}C_0+\gamma_{el}\bar C)}{\omega^2+\Gamma^2}.$$

In thermal equilibrium the occupation depends on total energy alone, so redistribution within a shell changes nothing and $\bar C=C_0$. The low-field mobility is then the same as before. If $\bar C$ stayed at $C_0$ at all fields, the peak would not be lowered at all. In fact $\bar C$ depends on how the field heats the electrons, and the kinetic equation for axial and transverse energy together must be solved.

For the example, with parabolic transverse motion, the numerical solution has its peak at 14.9 kV/cm with $v=49.8$ nm/ps. The lowering factor is 0.79 instead of 0.58. The formula for $S$ shows how this comes about. At this field $\omega=10.39\times14.9/10.52=14.7$ ps$^{-1}$, and $S=49.8/269.7=0.185$. Solving for $\bar C$ gives about 0.33, below $C_0=0.466$: heating lowers the peak, but less than pure reversals do.

The mean energy gain at this peak is 12.4 meV, against $\Delta C_0/4=6.4$ meV in the reversal model. Transverse motion stores part of the energy. The square-root factor therefore belongs to elastic events that keep the axial energy, and is not a general law for elastic scattering.

## (h) Other limits of the result

**Estimate several further corrections for the example, and say what still separates it from a real superlattice.**

**Solution.** The computed band is not a pure cosine: its second harmonic is 11% of the first in magnitude. With the computed band shape the peak velocity is 32.7 nm/ps, 10% below the cosine value. At an electron density of $3\times10^{16}$ cm$^{-3}$, Fermi statistics lowers $C_0$ by about 1%. The mass difference between the layers widens the miniband by about 2% for electrons with transverse energy $kT$. At 400 K, with the same rates and width, the peak is 28.6 nm/ps; a real device would also have different phonon scattering rates.

Tunnelling to the second miniband, across a gap $E_g=163.5$ meV, can be estimated with the Landau–Zener formula $P=\exp(-\pi E_g^2/2\hbar\alpha)$. Here $\alpha$ is the rate at which the energy difference of the two crossing free waves changes. Their wave numbers differ by $2\pi/d$, so $\alpha=(F/\hbar)(2\pi\hbar^2/md)=2\pi\hbar F/(md)$ and

$$P=\exp\left(-\frac{md\,E_g^2}{4\hbar^2F}\right).$$

With the well mass the exponent at the peak field is 36, and $P$ is of order $10^{-16}$ per Bloch cycle. The formula assumes a weak periodic potential, so this is an estimate, but the margin is large.

Level broadening is less comfortable. The ratio $\hbar\Gamma/\Delta$ is 0.22, and $\hbar\Gamma=11.85$ meV is nearly half of $kT$. The kinetic equation treats both ratios as small; the resulting error has not been computed here.

Beyond the peak a uniform field can be unstable. Let $\mathcal E=F/e$, let $n$ be the electron density and $\epsilon$ the permittivity. An excess $\delta n$ of electrons repels others, so $\partial\mathcal E/\partial z=e\,\delta n/\epsilon$. The linearized continuity equation, without diffusion, is

$$\frac{\partial\,\delta n}{\partial t}+v\frac{\partial\,\delta n}{\partial z}=-n\frac{dv}{d\mathcal E}\frac{\partial\mathcal E}{\partial z}=-\frac{ne}{\epsilon}\frac{dv}{d\mathcal E}\,\delta n.$$

Where $dv/d\mathcal E<0$, the excess grows as it drifts. In terms of $u=\omega/\omega_p$ the velocity is $v=2v_pu/(1+u^2)$, with

$$\frac{dv}{du}=2v_p\frac{1-u^2}{(1+u^2)^2},\qquad \frac{d^2v}{du^2}=4v_p\frac{u(u^2-3)}{(1+u^2)^3}.$$

The steepest fall is at $u=\sqrt3$, where $dv/du=-v_p/4$. For relative permittivity 12.9 and the density above, the growth rate there is 0.36 ps$^{-1}$; this takes the velocity to follow the field instantly, and its finite response time lowers the rate by about 5%. A slowly varying excess grows by a factor $e$ over a drift of 87 nm, about 13 periods. Diffusion, left out here, smooths short disturbances: for these parameters, the kinetic equation linearized in space, together with the field equation, shows that those with wavelengths below roughly 230 nm decay instead. In this estimate, a much longer sample biased at that field would not keep the uniform field assumed in part (a).

The layers resemble GaAs/AlGaAs superlattices, for which periods of several nanometres and minibands of some tens of meV are typical. The two rates are round values chosen for illustration, not fitted to a sample, so the computed $3.6\times10^6$ cm/s is not a prediction for a particular device. Of the corrections computed here, the largest comes from the assumption that elastic events keep the axial energy. In the opposite case of part (g), full mixing, the peak velocity rises by 37% to $5.0\times10^6$ cm/s. Real rates also depend on energy, notably through the threshold for emitting optical phonons, which constant rates leave out. The effective masses were also taken as independent of energy; their variation would change the computed miniband width and, more strongly, narrow the gap to the second miniband (to roughly 140 meV in a simple nonparabolic estimate, which still leaves tunnelling negligible at the peak field). The remaining figures are in the numerical output.

## Computed results

```
well, barrier, period: 4.0, 2.5, 6.5 nm
well mass, barrier mass: 0.067, 0.092 m_e
barrier height: 250 meV
temperature: 300 K, kT = 25.85 meV
g_in, g_el, total: 6.0, 12.0, 18.0 per ps
miniband bottom, top: 74.27, 128.88 meV
miniband width: 54.61 meV
gap to second miniband: 163.5 meV
width/(2kT): 1.0562
thermal mean cosine C0: 0.4660
maximum band velocity: 269.7 nm/ps
low-field mobility: 689 cm2/Vs
peak Bloch frequency, with g_el: 10.392 rad/ps
peak field, with g_el: 10.52 kV/cm
peak field, g_el = 0: 6.08 kV/cm
peak velocity, with g_el: 36.27 nm/ps = 3.627e6 cm/s
peak velocity, g_el = 0: 62.82 nm/ps = 6.282e6 cm/s
peak ratio from kinetic equation: 0.577350
square-root factor: 0.577350
field/peak field | field kV/cm | v nm/ps | v nm/ps with g_el = 0
  0.25 | 2.63 | 17.07 | 45.82
  0.50 | 5.26 | 29.02 | 62.18
  1.00 | 10.52 | 36.27 | 54.41
  2.00 | 21.05 | 29.02 | 33.48
  4.00 | 42.09 | 17.07 | 17.77
largest relative error, formula against grid: 1.8e-14
simulated mean sine at peak: 0.13460 +- 0.00027
formula mean sine at peak: 0.13451
Neglected effects
transverse mixing: peak velocity 49.8 nm/ps
transverse mixing: peak field 14.9 kV/cm
transverse mixing: lowering factor 0.792
transverse mixing: mean energy gain 12.37 meV
second/first band harmonic: -0.1062
peak velocity with computed band shape: 32.69 nm/ps
tunnelling test, solved and formula: 0.4564, 0.4559
tunnelling exponent at peak field: 36.3
tunnelling probability per Bloch cycle: 1.7e-16
electron density: 3.0e+16 cm^-3, fugacity 0.0608
C0 with Fermi statistics: 0.4611
width at transverse energy kT: 55.62 meV
peak velocity at 400 K, same rates: 28.64 nm/ps
hbar*total rate: 11.85 meV, over width 0.217
Bloch energy at peak: 6.84 meV, over width 0.125
relative permittivity used: 12.9
steepest falling slope at 1.732 times peak field
domain growth rate there: 0.363 per ps
drift length per e-fold of domain growth: 87 nm
```
